# Midgap decay of metal-induced gap states, evaluated for GaN: a numerical check

```python
"""Midgap decay of metal-induced gap states in a symmetric two-band model.

Result under test: kappa0 = sqrt(m*Eg/2)/hbar for the amplitude, and
delta = 1/(2*kappa0) for the density.
Eg: gap; m: band-edge effective mass; E: energy measured from midgap;
kappa(E) = kappa0*sqrt(1-4E^2/Eg^2); q: transverse wavevector; z: depth.
Model tests use hbar = 1; the GaN example uses SI constants, eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def kappa_mid(mass, gap, hbar=1.0):
    return np.sqrt(mass * gap / 2) / hbar


def edge_masses(bands, k_edge, step):
    """Gap, midgap energy, electron and hole mass from computed bands."""
    low, mid, high = (bands(k_edge + s * step) for s in (-1, 0, 1))
    curvature = (low - 2 * mid + high) / step**2
    return mid[1] - mid[0], mid.mean(), 1 / curvature[1], -1 / curvature[0]


# --- Test 1: metal chain joined to an alternating semiconductor chain ---
hop, onsite, cells = 1.0, 0.1, 200


def chain_bands(k):
    c = hop * (1 + np.exp(-1j * k))
    return np.linalg.eigvalsh(np.array([[onsite, c], [np.conj(c), -onsite]]))


# Truncation error of the mass is about (step*hop/gap)^2, here 1e-6.
gap_c, _, me_c, mh_c = edge_masses(chain_bands, np.pi, 2e-4)
assert abs(me_c / mh_c - 1) < 1e-6
chain_h = (np.diag(np.tile([onsite, -onsite], cells))
           + hop * (np.eye(2 * cells, k=1) + np.eye(2 * cells, k=-1)))


def junction_density(energy, contact_hop):
    """Density injected by a semi-infinite metal, up to a constant factor."""
    g_metal = (energy - 1j * np.sqrt(4 * hop**2 - energy**2)) / (2 * hop**2)
    matrix = energy * np.eye(2 * cells) - chain_h.astype(complex)
    matrix[0, 0] -= contact_hop**2 * g_metal
    source = np.zeros(2 * cells, dtype=complex)
    source[0] = 1
    return np.abs(np.linalg.solve(matrix, source))**2


chain_error = 0.0
for fraction in (0.0, 0.25, -0.3):
    for contact_hop in (1.0, 0.4):
        dens = junction_density(fraction * gap_c, contact_hop)
        site_a, site_b = dens[0::2], dens[1::2]
        cell_density = site_a + site_b
        rate = np.log(cell_density[10] / cell_density[60]) / 50
        expected = 2 * kappa_mid(me_c, gap_c) * np.sqrt(1 - 4 * fraction**2)
        chain_error = max(chain_error, abs(rate / expected - 1))
        b_at_a = np.sqrt(site_b[29] * site_b[30])
        share = site_a[30] / (site_a[30] + b_at_a)
        assert abs(share - (0.5 + fraction)) < 1e-5
        if fraction == 0.0 and contact_hop == 1.0:
            midgap_share = share
# The lattice changes kappa by about (kappa*a)^2/24, here 4e-4.
assert chain_error < 1e-3
lattice_kappa = 2 * np.arcsinh(kappa_mid(me_c, gap_c) / 2)
dens = junction_density(0.0, 1.0)
lattice_rate = np.log(dens[20] / dens[120]) / 50
assert abs(lattice_rate / (2 * lattice_kappa) - 1) < 1e-5

# --- Test 2: full Schroedinger equation in a cosine potential ---
G = 2 * np.pi * np.arange(-6, 6)
size = len(G)
cosine_error = 0.0
for amplitude in (1.0, 2.0):
    V = amplitude / 2 * (np.eye(size, k=1) + np.eye(size, k=-1))

    def cosine_bands(k):
        return np.linalg.eigvalsh(np.diag((k + G)**2 / 2) + V)[:2]

    def decay(energy):
        """Solve the quadratic eigenproblem for complex k at real energy."""
        lower = -(np.diag(G**2) + 2 * V - 2 * energy * np.eye(size))
        companion = np.block([[np.zeros((size, size)), np.eye(size)],
                              [lower, -2 * np.diag(G)]])
        k = np.linalg.eigvals(companion)
        near = k[np.abs(k.real - np.pi) < 0.1]
        return np.max(near.imag)

    gap, middle, me, mh = edge_masses(cosine_bands, np.pi, 2e-3)
    best = minimize_scalar(lambda e: -decay(e), method="bounded",
                           bounds=(middle - 0.45 * gap, middle + 0.45 * gap),
                           options={"xatol": 1e-8})
    mean_mass = 2 * me * mh / (me + mh)
    error = abs(-best.fun / kappa_mid(mean_mass, gap) - 1)
    cosine_error = max(cosine_error, error)
    shift = -(1 / me - 1 / mh) / 4 * best.fun**2
    assert error < 5e-3
    assert abs((best.x - middle) / shift - 1) < 0.03

# --- GaN example: rough typical inputs ---
hbar, m0, eV, nm = const.hbar, const.m_e, const.e, 1e-9
Eg, m_rel = 3.4, 0.20
hole_rel, heavy_rel = 0.15, 2.0
barrier, period, field_MVcm, gap_drop = 1.0, 0.52, 3.0, 0.10


def kappa_nm(mass_rel, gap_eV):
    return kappa_mid(mass_rel * m0, gap_eV * eV, hbar) * nm


kappa0 = kappa_nm(m_rel, Eg)
delta = 1 / (2 * kappa0)
hbarP = hbar * np.sqrt(Eg * eV / (2 * m_rel * m0)) / (eV * nm)
kappa_one = np.sqrt(m_rel * m0 * Eg * eV) / hbar * nm
depth99 = np.log(100) * delta

# Unequal coupled masses, and the uncoupled heavy-hole channel.
mean_rel = 2 * m_rel * hole_rel / (m_rel + hole_rel)
kappa_unequal = kappa_nm(mean_rel, Eg)
alpha = hbar**2 / (4 * m0) * (1 / m_rel - 1 / hole_rel) / (eV * nm**2)
branch_shift = -alpha * kappa_unequal**2
delta_heavy = hbar / (2 * np.sqrt(heavy_rel * m0 * Eg * eV)) / nm

# Fermi level set by the barrier.
E_fermi = Eg / 2 - barrier
kappa_fermi = kappa0 * np.sqrt(1 - (2 * E_fermi / Eg)**2)

# Transverse law checked with one s-like and three p-like bands.
for q in (0.5, 2.0):
    kvec = np.array([q, 0, 1j * np.sqrt(kappa_fermi**2 + q**2)])
    H4 = np.diag([Eg / 2, -Eg / 2, -Eg / 2, -Eg / 2]).astype(complex)
    H4[0, 1:] = H4[1:, 0] = hbarP * kvec
    assert np.min(np.abs(np.linalg.eigvals(H4) - E_fermi)) < 1e-8


def averaged_length(z):
    """Local density decay length at midgap, equal weight for every q."""
    def weight(q):
        return q * np.exp(-2 * z * (np.hypot(kappa0, q) - kappa0))
    total = quad(weight, 0, 60, limit=200)[0]
    moment = quad(lambda q: weight(q) * np.hypot(kappa0, q), 0, 60,
                  limit=200)[0]
    closed = kappa0 / (2 * z) + 1 / (4 * z**2)
    assert abs(total / closed - 1) < 1e-7
    return total / (2 * moment)


depths = (0.5, 2.0)
lengths_q = [averaged_length(z) for z in depths]
assert lengths_q[0] < lengths_q[1] < delta

kappa_lattice = 2 / period * np.arcsinh(kappa0 * period / 2)
field_drop = field_MVcm * 1e8 * delta * nm
field_change = np.sqrt(1 - (2 * field_drop / Eg)**2) - 1
delta_hot = 1 / (2 * kappa_nm(m_rel, Eg - gap_drop))

print(f"chain: gap = {gap_c:.4f}, mass = {me_c:.4f} (model units)")
print(f"chain: largest relative error of decay rate = {chain_error:.1e}")
print(f"chain: conduction share at midgap = {midgap_share:.4f}")
print(f"cosine potential: largest relative error = {cosine_error:.1e}")
print(f"GaN input gap (rough) = {Eg:.2f} eV")
print(f"GaN input effective mass (rough) = {m_rel:.2f} m0")
print(f"interband coupling hbar*P = {hbarP:.3f} eV nm")
print(f"midgap amplitude decay constant = {kappa0:.3f} 1/nm")
print(f"midgap amplitude decay constant = {kappa0 / nm:.3e} 1/m")
print(f"midgap amplitude decay length = {1 / kappa0:.3f} nm")
print(f"midgap density decay length = {delta:.3f} nm")
print(f"midgap density decay length = {10 * delta:.2f} angstrom")
print(f"depth where density is 1 percent = {depth99:.2f} nm")
print(f"one-band decay constant at midgap = {kappa_one:.3f} 1/nm")
print(f"one-band density decay length = {1 / (2 * kappa_one):.3f} nm")
print(f"one-band / two-band decay constant = {kappa_one / kappa0:.4f}")
print(f"coupled hole mass input (rough) = {hole_rel:.2f} m0")
print(f"mean mass for unequal bands = {mean_rel:.3f} m0")
print(f"unequal masses: density length = {1 / (2 * kappa_unequal):.3f} nm")
print(f"unequal masses: energy of largest kappa = {branch_shift:+.3f} eV")
print(f"heavy-hole mass input (rough) = {heavy_rel:.1f} m0")
print(f"heavy-hole channel: density length = {delta_heavy:.3f} nm")
print(f"barrier input (rough) = {barrier:.2f} eV")
print(f"Fermi level above midgap = {E_fermi:.2f} eV")
print(f"at Fermi level: density length = {1 / (2 * kappa_fermi):.3f} nm")
print(f"at Fermi level: conduction share = {0.5 + E_fermi / Eg:.3f}")
for z, length in zip(depths, lengths_q):
    print(f"all q, depth {z:.1f} nm: local density length = {length:.3f} nm")
print(f"lattice period input (rough) = {period:.2f} nm")
print(f"lattice chain: density length = {1 / (2 * kappa_lattice):.3f} nm")
print(f"field input = {field_MVcm:.1f} MV/cm")
print(f"potential-energy drop over density length = {field_drop:.3f} eV")
print(f"midgap kappa change from this drop = {100 * field_change:.2f} percent")
print(f"gap narrowing input, about 500 K (rough) = {gap_drop:.2f} eV")
print(f"narrowed gap: density length = {delta_hot:.3f} nm")
print("all tests passed")
```

It prints:

```
chain: gap = 0.2000, mass = 0.1000 (model units)
chain: largest relative error of decay rate = 4.2e-04
chain: conduction share at midgap = 0.5000
cosine potential: largest relative error = 2.0e-05
GaN input gap (rough) = 3.40 eV
GaN input effective mass (rough) = 0.20 m0
interband coupling hbar*P = 0.805 eV nm
midgap amplitude decay constant = 2.112 1/nm
midgap amplitude decay constant = 2.112e+09 1/m
midgap amplitude decay length = 0.473 nm
midgap density decay length = 0.237 nm
midgap density decay length = 2.37 angstrom
depth where density is 1 percent = 1.09 nm
one-band decay constant at midgap = 2.987 1/nm
one-band density decay length = 0.167 nm
one-band / two-band decay constant = 1.4142
coupled hole mass input (rough) = 0.15 m0
mean mass for unequal bands = 0.171 m0
unequal masses: density length = 0.256 nm
unequal masses: energy of largest kappa = +0.121 eV
heavy-hole mass input (rough) = 2.0 m0
heavy-hole channel: density length = 0.053 nm
barrier input (rough) = 1.00 eV
Fermi level above midgap = 0.70 eV
at Fermi level: density length = 0.260 nm
at Fermi level: conduction share = 0.706
all q, depth 0.5 nm: local density length = 0.146 nm
all q, depth 2.0 nm: local density length = 0.209 nm
lattice period input (rough) = 0.52 nm
lattice chain: density length = 0.248 nm
field input = 3.0 MV/cm
potential-energy drop over density length = 0.071 eV
midgap kappa change from this drop = -0.09 percent
gap narrowing input, about 500 K (rough) = 0.10 eV
narrowed gap: density length = 0.240 nm
all tests passed
```
